# Absorption Band of the Linear E x e Jahn-Teller Model: a numerical check

```python
"""
A -> E absorption band of the linear E x e Jahn-Teller model.
Result under test: the band is the spectral measure of the first basis state of
a tridiagonal matrix with diagonal n*omega (energy x from the vertical energy T0)
and off-diagonals b_n = lam*sqrt(ceil(n/2)), n = 1, 2, ...
omega: vibrational quantum; lam = force*length: linear coupling energy, where
length = 1/sqrt(mass*omega) in atomic units; k = lam/omega;
sigma: standard deviation of the Gaussian broadening; N: number of chain states.
For large k the band tends to |x| exp(-x^2/lam^2)/lam^2, a double hump.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, erfc


def off_diagonal(n, lam):
    return lam * np.sqrt((np.asarray(n) + 1) // 2)


def chain(size, omega, lam):
    """Energies from T0 and eigenvectors of the truncated chain."""
    return eigh_tridiagonal(omega * np.arange(size, dtype=float),
                            off_diagonal(np.arange(1, size), lam))


def broaden(x, energies, weights, sigma):
    u = (x[:, None] - energies[None, :]) / sigma
    return np.exp(-0.5 * u * u) @ weights / (sigma * np.sqrt(2 * np.pi))


def chain_band(x, size, omega, lam, sigma):
    energies, vectors = chain(size, omega, lam)
    return broaden(x, energies, vectors[0] ** 2, sigma)


def semiclassical(x, lam, sigma):
    """Closed form of the broadened semiclassical band."""
    s2 = lam**2 + 2 * sigma**2
    alpha = s2 / (2 * sigma**2 * lam**2)
    y0 = x * lam**2 / s2
    inner = (np.exp(-alpha * y0**2) / alpha
             + y0 * np.sqrt(np.pi / alpha) * erf(np.sqrt(alpha) * y0))
    return np.exp(-x**2 / s2) * inner / (lam**2 * sigma * np.sqrt(2 * np.pi))


def semiclassical_by_quadrature(x, lam, sigma):
    """Vertical transitions averaged over the ground-state density."""
    def integrand(rho):
        up = np.exp(-0.5 * ((x - lam * rho) / sigma) ** 2)
        down = np.exp(-0.5 * ((x + lam * rho) / sigma) ** 2)
        return rho * np.exp(-rho**2) * (up + down)
    value = quad(integrand, 0, 8, epsabs=1e-13, epsrel=1e-12, limit=300)[0]
    return value / (sigma * np.sqrt(2 * np.pi))


def safe_size(k):
    return int((2 * k + 9) ** 2 / 2)


def humps(x, band):
    """Highest points on either side of x = 0 and the minimum between them."""
    low = np.argmax(np.where(x < 0, band, -1))
    high = np.argmax(np.where(x > 0, band, -1))
    dip = low + np.argmin(band[low:high + 1])
    return low, dip, high


# --- Test: two Cartesian modes and real electronic states, same quanta limit
k_test, max_quanta = 2.5, 20
pairs = [(a, b) for a in range(max_quanta + 1)
         for b in range(max_quanta + 1 - a)]
place = {pair: i for i, pair in enumerate(pairs)}
dim = len(pairs)
qx, qy = np.zeros((dim, dim)), np.zeros((dim, dim))
for (a, b), i in place.items():
    if (a + 1, b) in place:
        j = place[(a + 1, b)]
        qx[i, j] = qx[j, i] = np.sqrt((a + 1) / 2)
    if (a, b + 1) in place:
        j = place[(a, b + 1)]
        qy[i, j] = qy[j, i] = np.sqrt((b + 1) / 2)
quanta = np.diag([float(a + b) for a, b in pairs])
full = (np.kron(np.eye(2), quanta)
        + k_test * np.kron(np.diag([1.0, -1.0]), qx)
        + k_test * np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), qy))
full_e, full_v = np.linalg.eigh(full)
x_test = np.linspace(-12, 20, 1601)
chain_test = chain_band(x_test, max_quanta + 1, 1.0, k_test, 0.1)
cartesian_error = 0.0
for start in (place[(0, 0)], dim + place[(0, 0)]):
    other = broaden(x_test, full_e, full_v[start] ** 2, 0.1)
    cartesian_error = max(cartesian_error, np.max(abs(other - chain_test)))
assert cartesian_error < 1e-9

# --- Worked example, energies in eV and lengths in angstrom
T0, omega, length, force, sigma = 2.0, 0.05, 0.1, 2.0, 0.04
lam = force * length
k = lam / omega
e_jt = lam**2 / (2 * omega)
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
mass = hbar2_over_me / (omega * length**2)                   # electron masses
stiffness = mass * omega**2 / hbar2_over_me                  # eV/angstrom^2
radii = np.linspace(0, 1, 100001)
lower_sheet = 0.5 * stiffness * radii**2 - force * radii
trough = radii[np.argmin(lower_sheet)]
assert abs(trough - k * length) < 2e-5
assert abs(lower_sheet.min() + e_jt) < 1e-8

# --- Test: autocorrelation from wave-packet propagation on a 2D grid
points, spacing, dt, steps = 96, 0.3, 0.005, 1400            # time in 1/omega
axis = (np.arange(points) - points // 2) * spacing
gx, gy = np.meshgrid(axis, axis, indexing="ij")
rho = np.hypot(gx, gy)
momentum = 2 * np.pi * np.fft.fftfreq(points, spacing)
kinetic = np.exp(-0.5j * dt * (momentum[:, None]**2 + momentum[None, :]**2))
half = dt / 2
phase = np.exp(-0.5j * half * rho**2)
sine = -1j * k * half * np.sinc(k * half * rho / np.pi)      # -i sin(.)/rho
pot_xx = phase * (np.cos(k * half * rho) + sine * gx)
pot_yy = phase * (np.cos(k * half * rho) - sine * gx)
pot_xy = phase * sine * gy
ground = np.exp(-rho**2 / 2) / np.sqrt(np.pi)
psi_x, psi_y = ground.astype(complex), np.zeros_like(ground, dtype=complex)
ex_e, ex_v = chain(safe_size(k), omega, lam)
ex_w = ex_v[0] ** 2
grid_error = 0.0
for step in range(1, steps + 1):
    psi_x, psi_y = (pot_xx * psi_x + pot_xy * psi_y,
                    pot_xy * psi_x + pot_yy * psi_y)
    psi_x = ifft2(kinetic * fft2(psi_x))
    psi_y = ifft2(kinetic * fft2(psi_y))
    psi_x, psi_y = (pot_xx * psi_x + pot_xy * psi_y,
                    pot_xy * psi_x + pot_yy * psi_y)
    if step % 50 == 0:
        t = step * dt
        on_grid = np.sum(ground * psi_x) * spacing**2 * np.exp(1j * t)
        from_chain = np.sum(ex_w * np.exp(-1j * ex_e / omega * t))
        grid_error = max(grid_error, abs(on_grid - from_chain))
# the tolerance covers the second-order time-step error of the propagation
assert grid_error < 3e-3

# --- Test: moments of the sticks, and moments kept by truncation
moments = [np.sum(ex_w * ex_e**m) for m in range(5)]
expected = [1, 0, lam**2, lam**2 * omega, 2 * lam**4 + lam**2 * omega**2]
assert np.allclose(moments, expected, rtol=1e-8, atol=1e-10)
small_e, small_v = chain(3, 1.0, 1.0)
large_e, large_v = chain(12, 1.0, 1.0)
gaps = [abs(np.sum(small_v[0]**2 * small_e**m)
            - np.sum(large_v[0]**2 * large_e**m)) for m in range(7)]
assert max(gaps[:6]) < 1e-9 and gaps[6] > 0.1

# --- Test: semiclassical closed form and the condition for its central dip
for x in (-0.35, -0.1, 0.0, 0.07, 0.3):
    assert abs(semiclassical(x, lam, sigma)
               - semiclassical_by_quadrature(x, lam, sigma)) < 1e-8
for factor, has_dip in ((0.95, True), (1.05, False)):
    width = factor / np.sqrt(2)
    rise = (semiclassical_by_quadrature(0.05, 1.0, width)
            - semiclassical_by_quadrature(0.0, 1.0, width))
    assert (rise > 0) == has_dip

# --- Double hump of the example
x = np.arange(-1600, 1601) * 0.0005
band = broaden(x, ex_e, ex_w, sigma)
low, dip, high = humps(x, band)
assert band[dip] < 0.8 * min(band[low], band[high])
classical = semiclassical(x, lam, sigma)
c_low, c_dip, c_high = humps(x, classical)

print(f"T0 {T0:.3f} eV, omega {omega:.3f} eV, sigma {sigma:.3f} eV")
print(f"length {length:.3f} angstrom, force {force:.3f} eV/angstrom")
print(f"mass {mass:.1f} electron masses")
print(f"lam {lam:.4f} eV, k {k:.3f}, E_JT {e_jt:.4f} eV")
print(f"trough radius {trough:.4f} angstrom")
print("b_1..b_6 (eV):", np.round(off_diagonal(np.arange(1, 7), lam), 5))
print(f"lowest stick {T0 + ex_e[0]:.5f} eV, weight {ex_w[0]:.3e}")
print(f"rms width of sticks {np.sqrt(moments[2]):.5f} eV")
print(f"third moment of sticks {moments[3]:.6f} eV^3")
print(f"unbroadened semiclassical separation {np.sqrt(2) * lam:.4f} eV")
print(f"dip limit for sigma, lam/sqrt(2): {lam / np.sqrt(2):.4f} eV")
print("broadened band: position (eV), height (1/eV)")
for name, curve, marks in (("chain", band, (low, dip, high)),
                           ("semiclassical", classical,
                            (c_low, c_dip, c_high))):
    for label, i in zip(("lower hump", "dip", "upper hump"), marks):
        print(f"  {name} {label}: {T0 + x[i]:.4f}, {curve[i]:.4f}")
print(f"hump separation, chain {x[high] - x[low]:.4f} eV")
print(f"hump separation, semiclassical {x[c_high] - x[c_low]:.4f} eV")
print(f"max difference, Cartesian matrix test {cartesian_error:.1e}")
print(f"max difference, grid propagation test {grid_error:.1e}")

# --- Truncation error and its computable bound
print("N, error / peak, bound / peak (example)")
times = np.linspace(0, 8 / sigma, 4001)                      # in 1/eV
for size in (15, 30, 45, 60):
    en, vec = chain(size, omega, lam)
    error = np.max(abs(broaden(x, en, vec[0]**2, sigma) - band))
    last = np.exp(-1j * np.outer(times, en)) @ (vec[-1] * vec[0])
    integral = trapezoid(abs(last) * erfc(sigma * times / np.sqrt(2)), times)
    bound = off_diagonal(size, lam) * integral / (sigma * np.sqrt(2 * np.pi))
    assert error <= 1.001 * bound + 1e-11
    print(f"  {size}, {error / band.max():.2e}, {bound / band.max():.2e}")

# --- Growth of the double hump at fixed omega and sigma
print("k, maxima above 5% of the peak (eV), sigma fixed")
maxima_count = {}
for kk in (0.5, 1.0, 2.0, 4.0, 8.0):
    xs = np.arange(-2000, 2001) * 0.001
    b = chain_band(xs, safe_size(kk), omega, kk * omega, sigma)
    inner = (b[1:-1] > b[:-2]) & (b[1:-1] > b[2:]) & (b[1:-1] > 0.05 * b.max())
    places = T0 + xs[1:-1][inner]
    maxima_count[kk] = len(places)
    print(f"  {kk:.1f}:", " ".join(f"{p:.3f}" for p in places))
assert maxima_count[0.5] == 1 and maxima_count[4.0] >= 2


# --- Matrix size needed for a relative band error of 1e-6 (omega = 1)
def needed_size(kk, width, tolerance=1e-6):
    xs = np.arange(-4 * kk - 3, 4 * kk + 3, width / 2)
    top = safe_size(kk)
    reference = chain_band(xs, top, 1.0, kk, width)

    def error(size):
        trial = chain_band(xs, size, 1.0, kk, width)
        return np.max(abs(trial - reference)) / reference.max()
    bad, good = 2, top
    while good - bad > 1:
        middle = (good + bad) // 2
        if error(middle) <= tolerance:
            good = middle
        else:
            bad = middle
    assert error(min(top, int(1.1 * good) + 2)) <= tolerance
    return good


print("k, N (sigma=0.2 omega), c=sqrt(2N)-2k, N (sigma=0.2 lam)")
sharp, broad, excess = {}, {}, {}
for kk in (1, 2, 4, 8, 16):
    sharp[kk] = needed_size(kk, 0.2)
    broad[kk] = needed_size(kk, 0.2 * kk)
    excess[kk] = np.sqrt(2 * sharp[kk]) - 2 * kk
    print(f"  {kk}, {sharp[kk]}, {excess[kk]:.2f}, {broad[kk]}")
late = [excess[kk] for kk in (4, 8, 16)]
assert max(late) - min(late) < 1.5
assert broad[16] < 0.5 * sharp[16] and broad[16] < 1.5 * broad[8]

# --- Approach to the semiclassical band at sigma = 0.3 lam (lam = 1)
xs = np.arange(-800, 801) * 0.005
limit = semiclassical(xs, 1.0, 0.3)
l_low, _, l_high = humps(xs, limit)
print("sigma=0.3 lam: k, odd and even deviation / peak, separation / lam")
odd, even = {}, {}
for kk in (4, 16, 64, 128, 256):
    b = chain_band(xs, 400, 1.0 / kk, 1.0, 0.3)
    d = (b - limit) / limit.max()
    odd[kk] = np.max(abs(d - d[::-1])) / 2
    even[kk] = np.max(abs(d + d[::-1])) / 2
    i_low, _, i_high = humps(xs, b)
    separation = xs[i_high] - xs[i_low]
    print(f"  {kk}, {odd[kk]:.3e}, {even[kk]:.3e}, {separation:.3f}")
print(f"  semiclassical separation / lam {xs[l_high] - xs[l_low]:.3f}")
odd_ratio, even_ratio = odd[128] / odd[256], even[128] / even[256]
print(f"k 128 to 256: odd falls by {odd_ratio:.3f}, even by {even_ratio:.3f}")
assert abs(odd_ratio - 2) < 0.1 and abs(even_ratio - 4) < 0.3
assert abs(separation - (xs[l_high] - xs[l_low])) < 0.03

print("no test failed")
```

Printed output:

```
T0 2.000 eV, omega 0.050 eV, sigma 0.040 eV
length 0.100 angstrom, force 2.000 eV/angstrom
mass 15239.9 electron masses
lam 0.2000 eV, k 4.000, E_JT 0.4000 eV
trough radius 0.4000 angstrom
b_1..b_6 (eV): [0.2     0.2     0.28284 0.28284 0.34641 0.34641]
lowest stick 1.57543 eV, weight 1.121e-03
rms width of sticks 0.20000 eV
third moment of sticks 0.002000 eV^3
unbroadened semiclassical separation 0.2828 eV
dip limit for sigma, lam/sqrt(2): 0.1414 eV
broadened band: position (eV), height (1/eV)
  chain lower hump: 1.8450, 2.0374
  chain dip: 2.0745, 1.0069
  chain upper hump: 2.2130, 1.8660
  semiclassical lower hump: 1.8530, 1.9856
  semiclassical dip: 2.0000, 0.7388
  semiclassical upper hump: 2.1470, 1.9856
hump separation, chain 0.3680 eV
hump separation, semiclassical 0.2940 eV
max difference, Cartesian matrix test 1.6e-14
max difference, grid propagation test 4.8e-05
N, error / peak, bound / peak (example)
  15, 1.94e-01, 5.65e+00
  30, 8.92e-03, 1.63e+00
  45, 5.22e-05, 2.00e-01
  60, 1.20e-08, 4.50e-03
k, maxima above 5% of the peak (eV), sigma fixed
  0.5: 1.993
  1.0: 1.972
  2.0: 1.925 2.103
  4.0: 1.845 2.213
  8.0: 1.695 2.367 2.629
k, N (sigma=0.2 omega), c=sqrt(2N)-2k, N (sigma=0.2 lam)
  1, 14, 3.29, 14
  2, 28, 3.48, 26
  4, 68, 3.66, 53
  8, 194, 3.70, 85
  16, 639, 3.75, 98
sigma=0.3 lam: k, odd and even deviation / peak, separation / lam
  4, 1.781e-01, 1.409e-01, 1.775
  16, 7.830e-02, 3.516e-02, 1.555
  64, 2.296e-02, 3.336e-03, 1.520
  128, 1.161e-02, 8.641e-04, 1.520
  256, 5.824e-03, 2.181e-04, 1.520
  semiclassical separation / lam 1.520
k 128 to 256: odd falls by 1.994, even by 3.962
no test failed
```
